# The Maxwell Garnett Formula from a Neutral Coated Sphere: verification in Python

```python
"""
Result under test: a coated sphere (core eps_i, radius a; shell eps_m, radius b)
leaves a uniform field undisturbed when the medium around it has permittivity
    eps_e = eps_m (1 + 2 f beta) / (1 - f beta),
    f = a^3 / b^3,  beta = (eps_i - eps_m) / (eps_i + 2 eps_m).
All eps are relative permittivities. Potentials, all times cos(theta):
    core -C r,   shell -(A r - B/r^2),   outside -(E0 r - G/r^2).
The worked example is a film of AlN grains in an oxide host (rough inputs).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def maxwell_garnett(eps_i, eps_m, f):
    beta = (eps_i - eps_m) / (eps_i + 2 * eps_m)
    return eps_m * (1 + 2 * f * beta) / (1 - f * beta)


def interface_solution(eps_i, eps_m, eps_out, a, b, E0, P=0.0):
    """C, A, B, G from continuity of potential and radial displacement.
    P is a permanent core polarization divided by the vacuum permittivity."""
    matrix = np.array([
        [a, -a, 1 / a**2, 0],
        [eps_i, -eps_m, -2 * eps_m / a**3, 0],
        [0, b, -1 / b**2, 1 / b**2],
        [0, eps_m, 2 * eps_m / b**3, -2 * eps_out / b**3]])
    return np.linalg.solve(matrix, np.array([0, -P, E0 * b, eps_out * E0]))


# ---- Symbolic: solve the interface conditions, then demand G = 0 ----
ei, em, eo, sa, sb = sp.symbols("ei em eo a b", positive=True)
C, A, B, G = sp.symbols("C A B G")
sol = sp.solve([
    C * sa - A * sa + B / sa**2,
    ei * C - em * (A + 2 * B / sa**3),
    A * sb - B / sb**2 - sb + G / sb**2,
    em * (A + 2 * B / sb**3) - eo * (1 + 2 * G / sb**3)], [C, A, B, G], dict=True)[0]
roots = sp.solve(sp.numer(sp.together(sol[G])), eo)
assert len(roots) == 1
f_sym = sa**3 / sb**3
assert sp.simplify(roots[0] - maxwell_garnett(ei, em, f_sym)) == 0
ratio_form = (roots[0] - em) / (roots[0] + 2 * em)
assert sp.simplify(ratio_form - f_sym * (ei - em) / (ei + 2 * em)) == 0
neutral = roots[0]
dipole_law = sb**3 * (neutral - eo) / (neutral + 2 * eo)
assert sp.simplify(sol[G] - dipole_law) == 0


# ---- Numerical integration of the radial equation ----
def radial_permittivity(eps_core, eps_shell, a, b):
    """Integrate (r^2 eps R')' = 2 eps R outward; match to R proportional to r."""
    start = 0.01 * a
    state = [start, eps_core * start**2]
    for eps, r1, r2 in ((eps_core, start, a), (eps_shell, a, b)):
        run = solve_ivp(lambda r, y: [y[1] / (eps * r**2), 2 * eps * y[0]],
                        (r1, r2), state, method="DOP853", rtol=1e-10, atol=1e-14)
        assert run.success
        state = run.y[:, -1]
    return state[1] / (b * state[0])


# ---- Example inputs ----
eps_core, eps_host = 9.0, 4.0
eps_across, eps_along = 8.5, 10.0
a_nm, b_nm, film_nm, volts = 2.0, 3.0, 20.0, 3.0
f = (a_nm / b_nm)**3
beta = (eps_core - eps_host) / (eps_core + 2 * eps_host)
eps_eff = maxwell_garnett(eps_core, eps_host, f)
eps_swapped = maxwell_garnett(eps_host, eps_core, 1 - f)

radial_error = 0.0
for e1, e2, fraction in ((eps_core, eps_host, f), (eps_host, eps_core, 1 - f),
                         (80.0, 2.0, 0.6), (1.0, 12.0, 0.1)):
    direct = radial_permittivity(e1, e2, fraction**(1 / 3), 1.0)
    radial_error = max(radial_error,
                       abs(direct / maxwell_garnett(e1, e2, fraction) - 1))
assert radial_error < 1e-7

# ---- Volume averages over the coated sphere, by quadrature ----
c_in, a_sh, b_sh, g_out = interface_solution(
    eps_core, eps_host, eps_eff, a_nm, b_nm, 1.0)
assert abs(g_out) < 1e-10
nodes, weights = np.polynomial.legendre.leggauss(40)
mean_E = mean_D = mean_energy = 0.0
for lo, hi, eps, uniform, dip in ((0, a_nm, eps_core, c_in, 0.0),
                                  (a_nm, b_nm, eps_host, a_sh, b_sh)):
    r = (0.5 * (hi - lo) * nodes + 0.5 * (hi + lo))[:, None]
    cosine = nodes[None, :]
    w = 0.5 * (hi - lo) * weights[:, None] * weights[None, :] * r**2
    w = w / (2 * b_nm**3 / 3)
    Ez = uniform + dip * (3 * cosine**2 - 1) / r**3
    Erho = 3 * dip * cosine * np.sqrt(1 - cosine**2) / r**3
    mean_E += np.sum(w * Ez)
    mean_D += np.sum(w * eps * Ez)
    mean_energy += np.sum(w * eps * (Ez**2 + Erho**2))
assert abs(mean_E - 1) < 1e-9
assert abs(mean_D - eps_eff) < 1e-9
assert abs(mean_energy - eps_eff) < 1e-9
assert abs(c_in - (1 - beta) / (1 - f * beta)) < 1e-10
shell_peak = a_sh + 2 * b_sh / a_nm**3
assert abs(shell_peak - (1 + 2 * beta) / (1 - f * beta)) < 1e-10


# ---- Two touching coated spheres between plates, no angular form assumed ----
def plate_cell(eps_outside, h=0.01, radius=1.2, height=3.6):
    """Axisymmetric finite volumes; plates at z=0 and z=height, insulating wall."""
    nr, nz = round(radius / h), round(height / h)
    rc, zc = (np.arange(nr) + 0.5) * h, (np.arange(nz) + 0.5) * h
    R, Z = np.meshgrid(rc, zc, indexing="ij")
    eps = np.full((nr, nz), float(eps_outside))
    outside = np.ones((nr, nz), bool)
    for centre, outer in ((1.2, 1.0), (2.8, 0.6)):
        distance = np.hypot(R, Z - centre)
        eps[distance < outer] = eps_host
        eps[distance < outer * a_nm / b_nm] = eps_core
        outside &= distance >= outer
    index = np.arange(nr * nz).reshape(nr, nz)
    face_r = (np.arange(1, nr) * h)[:, None]
    g_r = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1]) * face_r
    g_z = 2 * eps[:, 1:] * eps[:, :-1] / (eps[:, 1:] + eps[:, :-1]) * rc[:, None]
    p = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([g_r.ravel(), g_z.ravel()])
    diagonal = np.bincount(p, g, nr * nz) + np.bincount(q, g, nr * nz)
    bottom, top = 2 * eps[:, 0] * rc, 2 * eps[:, -1] * rc
    diagonal[index[:, 0]] += bottom
    diagonal[index[:, -1]] += top
    rhs = np.zeros(nr * nz)
    rhs[index[:, -1]] = top * height
    everything = index.ravel()
    matrix = coo_matrix((np.concatenate([diagonal, -g, -g]),
                         (np.concatenate([everything, p, q]),
                          np.concatenate([everything, q, p])))).tocsc()
    phi = spsolve(matrix, rhs).reshape(nr, nz)
    apparent = np.sum(bottom * phi[:, 0]) / (np.sum(rc) * h)
    return apparent, np.max(np.abs(phi - Z)[outside])


eps_volume_mean = f * eps_core + (1 - f) * eps_host
cell_eps, cell_disturbance = plate_cell(eps_eff)
control_eps, control_disturbance = plate_cell(eps_volume_mean)
assert abs(cell_eps / eps_eff - 1) < 2e-3
assert abs(control_eps / eps_volume_mean - 1) > 1e-2
assert cell_disturbance < 0.25 * control_disturbance

# ---- Film numbers; 1 MV/cm = 0.1 V/nm = 1e8 V/m ----
field = 10 * volts / film_nm
capacitance = 100 * const.epsilon_0 * eps_eff / (film_nm * 1e-9)
eot = film_nm * 3.9 / eps_eff
host_eot = film_nm * 3.9 / eps_host
breakdown = 10.0

# ---- Neglected effects on the permittivity ----
eps_eff_across = maxwell_garnett(eps_across, eps_host, f)
eps_eff_along = maxwell_garnett(eps_along, eps_host, f)
piezo_e, stiffness = 1.5, 400e9
piezo_eps = piezo_e**2 / (stiffness * const.epsilon_0)
eps_eff_piezo = maxwell_garnett(eps_along + piezo_eps, eps_host, f)
layer_nm = 0.2
eps_eff_layer = maxwell_garnett(eps_core, eps_host, ((a_nm - layer_nm) / b_nm)**3)
size_parameter = 2 * np.pi * 1e10 * np.sqrt(eps_eff) * b_nm * 1e-9 / const.c

# ---- Permanent polarization of the core, no compensating charge ----
polarization = 0.08
P_field = polarization / const.epsilon_0 / 1e8
c_pol, a_pol, b_pol, g_pol = interface_solution(
    eps_core, eps_host, eps_eff, a_nm, b_nm, 0.0, P_field)
# Reciprocity: outside dipole = core moment times core field per applied field.
assert abs(eps_eff * g_pol / (P_field * a_nm**3 / 3 * c_in) - 1) < 1e-9
polar_shell = a_pol + 2 * b_pol / a_nm**3
pole_potential = 0.1 * abs(c_pol) * a_nm
face_electrons = np.pi * (a_nm * 1e-9)**2 * polarization / const.e

# ---- Emission and tunnelling through a triangular barrier ----
mass_ratio, barrier = 0.4, 2.0
F_si = field * 1e8


def wkb_exponent(height_eV):
    height = np.maximum(height_eV, 0) * const.e
    return (4 * np.sqrt(2 * mass_ratio * const.m_e) * height**1.5
            / (3 * const.hbar * const.e * F_si))


def leakage(height_eV, kelvin):
    """Current density in A/cm2: electron supply times WKB transmission."""
    energy = np.linspace(-1.5, height_eV + 1.0, 40001)
    kT = const.k * kelvin
    supply = kT * np.logaddexp(0, -energy * const.e / kT)
    integrand = supply * np.exp(-wkb_exponent(height_eV - energy))
    integral = np.trapezoid(integrand, energy * const.e) if hasattr(
        np, "trapezoid") else np.trapz(integrand, energy * const.e)
    return const.e * const.m_e / (2 * np.pi**2 * const.hbar**3) * integral / 1e4


def decay_rate(x_nm):
    local = max(barrier - 0.1 * field * x_nm, 0) * const.e
    return 2e-9 * np.sqrt(2 * mass_ratio * const.m_e * local) / const.hbar


turning_nm = barrier / (0.1 * field)
assert turning_nm < film_nm
assert abs(quad(decay_rate, 0, turning_nm)[0] / wkb_exponent(barrier) - 1) < 1e-5
cold_limit = (const.e**3 * F_si**2 / (8 * np.pi * const.h * barrier * const.e
              * mass_ratio) * np.exp(-wkb_exponent(barrier)) / 1e4)
assert abs(leakage(barrier, 10.0) / cold_limit - 1) < 0.05
lowered = barrier - pole_potential
assert lowered > 0

print(f"core permittivity (rough input): {eps_core:.1f}")
print(f"host permittivity (rough input): {eps_host:.1f}")
print(f"core radius a: {a_nm:.1f} nm")
print(f"shell radius b: {b_nm:.1f} nm")
print(f"film thickness: {film_nm:.1f} nm")
print(f"voltage: {volts:.1f} V")
print(f"core volume fraction f: {f:.4f}")
print(f"beta: {beta:.4f}")
print(f"f*beta: {f * beta:.5f}")
print(f"effective permittivity: {eps_eff:.4f}")
print(f"volume-mean permittivity: {eps_volume_mean:.4f}")
print(f"core and shell materials exchanged: {eps_swapped:.4f}")
print(f"largest relative error, radial equation: {radial_error:.1e}")
print(f"mean E / E0 in coated sphere: {mean_E:.6f}")
print(f"mean D / E0 in coated sphere: {mean_D:.6f}")
print(f"mean eps E^2 / E0^2: {mean_energy:.6f}")
print(f"two-sphere cell, apparent permittivity: {cell_eps:.4f}")
print(f"same, largest disturbance / (E0 b): {cell_disturbance:.5f}")
print(f"control cell, apparent permittivity: {control_eps:.4f}")
print(f"control, largest disturbance / (E0 b): {control_disturbance:.5f}")
print(f"mean field: {field:.3f} MV/cm")
print(f"capacitance: {capacitance:.4f} uF/cm2")
print(f"stored charge: {capacitance * volts:.4f} uC/cm2")
print(f"equivalent oxide thickness (ref. 3.9): {eot:.2f} nm")
print(f"same, host alone: {host_eot:.2f} nm")
print(f"core field / mean field: {c_in:.4f}")
print(f"peak shell field / mean field: {shell_peak:.4f}")
print(f"core field: {c_in * field:.3f} MV/cm")
print(f"peak shell field: {shell_peak * field:.3f} MV/cm")
print(f"host breakdown field (rough input): {breakdown:.0f} MV/cm")
print(f"mean field at local breakdown: {breakdown / shell_peak:.2f} MV/cm")
print(f"core permittivity across, along axis: {eps_across:.1f}, {eps_along:.1f}")
print(f"effective, field across axis: {eps_eff_across:.4f}")
print(f"effective, field along axis: {eps_eff_along:.4f}")
print(f"piezo constant (rough input): {piezo_e:.1f} C/m2")
print(f"stiffness (rough input): {stiffness / 1e9:.0f} GPa")
print(f"piezoelectric addition to core: {piezo_eps:.2f}")
print(f"effective, along axis with piezo: {eps_eff_piezo:.4f}")
print(f"interface layer thickness: {layer_nm:.1f} nm")
print(f"effective with interface layer: {eps_eff_layer:.4f}")
print(f"wavenumber times b at 10 GHz: {size_parameter:.1e}")
print(f"core polarization (rough input): {polarization * 100:.0f} uC/cm2")
print(f"polar field in core: {c_pol:.2f} MV/cm")
print(f"polar peak field in shell: {polar_shell:.2f} MV/cm")
print(f"polar plus applied peak: {polar_shell + shell_peak * field:.2f} MV/cm")
print(f"polar potential at core pole: {pole_potential:.3f} V")
print(f"compensating electrons per face: {face_electrons:.2f}")
print(f"barrier (rough input): {barrier:.1f} eV")
print(f"tunnelling mass / electron mass (rough): {mass_ratio:.1f}")
print(f"WKB exponent, full barrier: {wkb_exponent(barrier):.1f}")
print(f"leakage at 300 K, full barrier: {leakage(barrier, 300.0):.1e} A/cm2")
print(f"lowered barrier: {lowered:.3f} eV")
print(f"WKB exponent, lowered barrier: {wkb_exponent(lowered):.1f}")
print(f"leakage at 300 K, lowered: {leakage(lowered, 300.0):.1e} A/cm2")
print("finished without a failed check")
```

Running it gives:

```
core permittivity (rough input): 9.0
host permittivity (rough input): 4.0
core radius a: 2.0 nm
shell radius b: 3.0 nm
film thickness: 20.0 nm
voltage: 3.0 V
core volume fraction f: 0.2963
beta: 0.2941
f*beta: 0.08715
effective permittivity: 5.1456
volume-mean permittivity: 5.4815
core and shell materials exchanged: 5.2772
largest relative error, radial equation: 1.2e-12
mean E / E0 in coated sphere: 1.000000
mean D / E0 in coated sphere: 5.145585
mean eps E^2 / E0^2: 5.145585
two-sphere cell, apparent permittivity: 5.1449
same, largest disturbance / (E0 b): 0.00075
control cell, apparent permittivity: 5.3738
control, largest disturbance / (E0 b): 0.02119
mean field: 1.500 MV/cm
capacitance: 0.2278 uF/cm2
stored charge: 0.6834 uC/cm2
equivalent oxide thickness (ref. 3.9): 15.16 nm
same, host alone: 19.50 nm
core field / mean field: 0.7733
peak shell field / mean field: 1.7399
core field: 1.160 MV/cm
peak shell field: 2.610 MV/cm
host breakdown field (rough input): 10 MV/cm
mean field at local breakdown: 5.75 MV/cm
core permittivity across, along axis: 8.5, 10.0
effective, field across axis: 5.0549
effective, field along axis: 5.3151
piezo constant (rough input): 1.5 C/m2
stiffness (rough input): 400 GPa
piezoelectric addition to core: 0.64
effective, along axis with piezo: 5.4153
interface layer thickness: 0.2 nm
effective with interface layer: 4.8141
wavenumber times b at 10 GHz: 1.4e-06
core polarization (rough input): 8 uC/cm2
polar field in core: -5.13 MV/cm
polar peak field in shell: 11.04 MV/cm
polar plus applied peak: 13.65 MV/cm
polar potential at core pole: 1.027 V
compensating electrons per face: 6.27
barrier (rough input): 2.0 eV
tunnelling mass / electron mass (rough): 0.4
WKB exponent, full barrier: 81.5
leakage at 300 K, full barrier: 1.7e-21 A/cm2
lowered barrier: 0.973 eV
WKB exponent, lowered barrier: 27.7
leakage at 300 K, lowered: 2.4e-04 A/cm2
finished without a failed check
```
